# Dislocation spacing and character at a square interface with misfit and twist, part 2

A film lies on a substrate with misfit $f$, relative to the substrate, and twist $\theta$ in radians, both small and not both zero. We seek the spacing and character of the interface dislocations. Plane vectors are complex numbers $x+iy$, and the scalar product of $p$ and $q$ is $\mathrm{Re}(p\,q^*)$. The substrate sites are $mb$ and the film sites $Anb$, with $A=(1+f)e^{i\theta}$, where $m$ and $n$ have integer real and imaginary parts.

Assumption 2: the interface is flat, and away from it each crystal is unstrained. Assumption 3: the Burgers vectors are the shortest in-plane translations, $b$ and $ib$ in the substrate lattice.

O-points, which have the same position within the unit cells of both nets, solve the O-lattice equation $Tx=b_L$, where $b_L$ is a substrate translation and

$$T=1-A^{-1}=\frac{1+f-\cos\theta+i\sin\theta}{1+f}.$$

Each O-point is the centre of a square cell. The dislocations lie on the cell walls, where the real or imaginary part of $Tx/b$ is a half-integer.

**Lemma 3.** The two arrays are perpendicular, with spacing $D=|x_1|=b/|T|$, where $x_1=b/T$. Exactly, and expanded with $\rho=\sqrt{f^2+\theta^2}$,

$$D=\frac{b(1+f)}{\sqrt{f^2+4(1+f)\sin^2(\theta/2)}},$$

$$D=\frac{b}{\sqrt{f^2+\theta^2}}\left[1+f\,\frac{2f^2+\theta^2}{2(f^2+\theta^2)}+O(\rho^2)\right].$$

Write $T=|T|e^{i\varphi}$. The first array, with Burgers vector $b$, has the crossing direction $\nu=e^{-i\varphi}$ and the line direction $\xi=i\nu$. The edge part $b_e$ is the Burgers component along $\nu$, the screw part $b_s$ that along $\xi$. A quarter turn gives the second array.

**Lemma 4.** In the substrate lattice, if $f+1-\cos\theta\neq0$,

$$\left(\frac{b_s}{b_e}\right)_{\rm sub}=\tan\varphi=\frac{\sin\theta}{f+1-\cos\theta}.$$

For $f=0$ this is $\cot(\theta/2)$, so even a pure twist has an edge part, which originates in the reference lattice. Still to be proved is the theorem's ratio in the median lattice, halfway between the crystals, for $f\neq0$:

$$\frac{b_s}{b_e}=\frac{(2+f)\tan(\theta/2)}{f}\simeq\frac{\theta}{f}.$$

**Example.** InP film on GaAs (001): lattice parameters $0.587$ nm and $0.565$ nm, twist $2.0$ degrees, $b=0.3995$ nm, $f=0.03894$, $\theta=0.03491$. The spacing is $7.640$ nm to leading order and $7.870$ nm exactly.

### Lemma 5: character in the median lattice

The phase of $T$ for a pure twist is $\varphi=\pi/2-\theta/2$, from $\tan\varphi=\cot(\theta/2)$ with $\theta>0$. The line direction is then $\xi=ie^{-i\varphi}=e^{i\theta/2}$. It bisects the substrate row, at angle $0$, and the film row, at angle $\theta$. This is what the symmetry between the two crystals demands. A Burgers vector expressed in the substrate lattice points along the substrate row, however, and so makes an angle $\theta/2$ with the line. To treat the crystals alike, we express the Burgers vector in a lattice halfway between them. This choice is natural for crystals with the same elastic constants. Unlike crystals need not share the twist equally, and for them the halfway lattice is a convention.

Let

$$h=\sqrt{1+f}\;e^{i\theta/2},\qquad h^2=A.$$

The median net has the sites $hnb$. Multiplication by $h$ takes it to the film, and multiplication by $h^{-1}$ takes it to the substrate. A substrate translation $b_L$ corresponds to the median translation $b_m=hb_L$.

**Lemma 5.** Changing to the median lattice leaves the dislocation lines where they are. It turns their Burgers vectors by $\theta/2$ and multiplies their lengths by $\sqrt{1+f}$. For both arrays,

$$\frac{b_e}{D}=\frac{f\cos(\theta/2)}{\sqrt{1+f}},\qquad
\frac{b_s}{D}=\frac{(2+f)\sin(\theta/2)}{\sqrt{1+f}}.$$

*Proof.* Multiply the O-lattice equation $(1-h^{-2})x=b_L$ by $h$:

$$(h-h^{-1})x=hb_L=b_m.$$

The points $x$ that solve it are the same as before, so the cells and their walls have not moved. The Burgers vector has been multiplied by $h$, which is the stated rotation and stretch.

Set $T_m=h-h^{-1}=hT$. For the first array $b_m=hb$, and its product with $\nu^*$ is

$$b_m\nu^*=hb\,e^{i\varphi}=hb\,\frac{T}{|T|}=\frac{b}{|T|}\,T_m=D\,T_m.$$

As in Lemma 4, the real part of this product is $b_e$. The screw part is $\mathrm{Re}(b_m\xi^*)=\mathrm{Re}(-i\,b_m\nu^*)$, which is the imaginary part. Hence $b_e/D=\mathrm{Re}\,T_m$ and $b_s/D=\mathrm{Im}\,T_m$. With $c=\cos(\theta/2)$ and $s=\sin(\theta/2)$,

$$T_m=\sqrt{1+f}\,(c+is)-\frac{c-is}{\sqrt{1+f}}
=\frac{(1+f)(c+is)-(c-is)}{\sqrt{1+f}}
=\frac{fc+i(2+f)s}{\sqrt{1+f}}.$$

The real and imaginary parts are the two expressions of the lemma. The second array follows from the first by a quarter turn of all vectors. $\square$

### Completion of the proof

For $f\neq0$, divide the two results of Lemma 5. The spacing and the root cancel, and

$$\frac{b_s}{b_e}=\frac{(2+f)\tan(\theta/2)}{f}.$$

With $\tan(\theta/2)=\theta/2+\theta^3/24+\dots$ this becomes

$$\frac{b_s}{b_e}=\frac{\theta}{f}\left(1+\frac f2\right)\left(1+\frac{\theta^2}{12}+\dots\right).$$

The correction factors tend to one whenever $f$ and $\theta$ tend to zero, whatever the value of $\theta/f$. Together with Lemma 3 and the expansion of $D$, this completes the proof of the theorem. $\square$

For $f=0$ Lemma 5 gives $b_e=0$, a pure screw array. For $\theta=0$ it gives $b_s=0$, a pure edge array. A change of sign of $f$ or of $\theta$ leaves the small-angle spacing unchanged and reverses the sign of the ratio. Changing the sign of $f$ moves the unpaired planes from one crystal to the other. Changing the sign of $\theta$ reverses the sense of the screws.

### What the two components do

To leading order Lemma 5 says

$$\frac{b_e}{D}\simeq f,\qquad \frac{b_s}{D}\simeq\theta.$$

The number of lines per unit length is $1/D$, so the left sides are the edge and screw contents per unit length of interface. The edge content supplies the misfit, and the screw content supplies the twist. Squaring and adding these relations gives $b^2/D^2\simeq f^2+\theta^2$, which is the spacing law. Dividing them gives the character. The two statements of the theorem are thus the modulus and the phase of one complex relation, $T\simeq f+i\theta$.

Both arrays are needed. A single array of screws would shear the film relative to the substrate in one direction. Two perpendicular arrays with equal screw content combine their shears into a rotation. In the same way, the edge parts of the two arrays supply equal misfit along two perpendicular directions.

### Ratio and angle

The ratio $b_s/b_e$ is a sensitive quantity when the lines are nearly pure screws, because it then has a small denominator. The character angle behaves more evenly. Let $\varphi_0$ be the angle with $\tan\varphi_0=\theta/f$, and let the ratio change by a small relative amount $\epsilon$. Since $d(\tan\varphi)=(1+\tan^2\varphi)\,d\varphi$,

$$\delta\varphi\simeq\frac{\epsilon\tan\varphi_0}{1+\tan^2\varphi_0}=\epsilon\sin\varphi_0\cos\varphi_0=\frac{\epsilon}{2}\sin2\varphi_0.$$

In the median lattice $\epsilon\simeq f/2$, so to first order the angle is wrong by at most $|f|/4$. In the substrate lattice the angle is smaller by $\theta/2$, since $T_m=hT$ and $h$ has the phase $\theta/2$. Both errors are small when $f$ and $\theta$ are small, even where the ratio has changed greatly.

A nearly matched twist boundary shows this. Take the model values $f=0.0010$ and a twist of $3.0$ degrees, or $\theta=0.05236$. Then $\theta^2/2=0.00137$, which exceeds $f$. The small-angle law gives $\theta/f=52.36$, and the exact ratio in the median lattice is $52.40$. In the substrate lattice the exact ratio is $22.08$. The corresponding angles are nevertheless close: $88.9$ degrees for $\theta/f$ and $87.4$ degrees in the substrate lattice. Their difference is half the twist, $1.5$ degrees. In either description the lines are nearly pure screws, and their spacing, about $19\,b$, is the same. A quoted screw-to-edge ratio for such a boundary has a meaning only together with its reference lattice.

### Worked example: the character

For the InP film on GaAs, with $f=0.03894$ and $\theta=0.03491$,

$$\frac{b_s}{b_e}\simeq\frac{0.03491}{0.03894}=0.8965,\qquad \varphi_0=41.88^\circ.$$

With $b=0.3995$ nm the components are $b_e\simeq b\cos\varphi_0=0.2975$ nm and $b_s\simeq b\sin\varphi_0=0.2667$ nm. The lines are mixed, with slightly more edge than screw. The exact ratio is $0.9140$ in the median lattice and $0.8825$ in the substrate lattice. The first is larger than $\theta/f$ by about $f/2$, or $2\,\%$. The second is smaller by about $\theta^2/(2f)$, or $1.6\,\%$. Here the misfit is large enough for the choice of lattice to matter little.

### The example beside real interfaces

The lattice parameters are model inputs of about the size found in the two compounds, and the twist of 2 degrees is a chosen setting. With the misfit held fixed and no twist, the leading-order spacing would be $b/f=10.26$ nm instead of $7.64$ nm; the exact values are $(1+f)b/f=10.66$ nm and $7.87$ nm. In a real film the third assumption, that the Burgers vectors lie in the interface, can fail. In zinc-blende crystals misfit can also be carried by 60-degree dislocations, for example with line direction $[110]$ and Burgers vector $\frac a2[101]$, where $a$ is the cubic lattice parameter. The part of this vector that lies in the interface and across the line is

$$\frac a2[101]\cdot\frac{[1\bar10]}{\sqrt2}=\frac{a}{2\sqrt2}=\frac b2.$$

Each line then supplies half the misfit of a pure edge line. Without twist, and if all lines of an array supply misfit of the same sign, the leading-order spacing falls from $10.26$ nm to $5.13$ nm. The screw parts and the parts normal to the interface must then cancel on average. Otherwise the screw parts would add a shear or a twist, and the normal parts a tilt. This factor of two is far larger than the corrections of order $f$.

**Temperature.** The two crystals expand differently, so the misfit depends on temperature. A rough difference of $1.0\times10^{-6}$ per kelvin over $500$ K changes $f$ by $5.0\times10^{-4}$. At fixed twist and fixed $b$, differentiation of $D\simeq b(f^2+\theta^2)^{-1/2}$ gives

$$\frac{\delta D}{D}\simeq-\frac{f\,\delta f}{f^2+\theta^2}.$$

If $f$ decreases by this amount and the network can rearrange, the spacing grows by $0.71\,\%$. The thermal expansion of $b$ itself also changes the spacing and is not included in this figure.

**Residual strain.** Assumption 2 requires a fully relaxed film. A film of thickness $h_f$ can keep an elastic strain $\varepsilon$ and leave $f-\varepsilon$ to the dislocations. For an estimate, ignore the twist, take the substrate as too thick to share the uniform strain, give both crystals the same elastic constants, and let $\mu$ be the shear modulus and $\nu_P$ the Poisson ratio of the film. The biaxial stress is $2\mu\varepsilon(1+\nu_P)/(1-\nu_P)$. The elastic energy per volume is half of stress times strain for each of two directions, which makes stress times strain in total. Two arrays of edge lines have a total length $2(f-\varepsilon)/b$ per area. With the usual estimate of the energy of an isolated edge line near a surface at distance $h_f$, the energy per area is

$$E=\frac{2\mu(1+\nu_P)}{1-\nu_P}\,h_f\varepsilon^2
+\frac{2(f-\varepsilon)}{b}\,\frac{\mu b^2}{4\pi(1-\nu_P)}\left[\ln\frac{h_f}{b}+1\right].$$

Setting $dE/d\varepsilon=0$ and cancelling $\mu/(1-\nu_P)$ gives

$$4(1+\nu_P)h_f\,\varepsilon=\frac{b}{2\pi}\left[\ln\frac{h_f}{b}+1\right],
\qquad
\varepsilon=\frac{b}{8\pi(1+\nu_P)h_f}\left[\ln\frac{h_f}{b}+1\right].$$

For $h_f=200$ nm and $\nu_P=0.3$ this is $4.4\times10^{-4}$. Replacing $f$ by $f-\varepsilon$ at the fixed twist of 2 degrees increases $D$ by $0.63\,\%$. The formula treats the lines as isolated, although they are much closer together than the film is thick. Beyond a distance of about $D$ the varying parts of their fields cancel. What remains is a uniform stress, the part that relieves the misfit, and it is already counted in the first term of $E$ through the uniform strain $\varepsilon$. The logarithm with $h_f$ is therefore too large, and the formula overestimates the equilibrium strain. The overestimate is large. With the isotropic elastic energy of the periodic array in place of that of isolated lines, and a core radius between $b/4$ and about $1.2\,b$, the equilibrium strain is only about $1.1\times10^{-4}$ to $0.3\times10^{-4}$, and the change of $D$ about $0.16$ to $0.04\,\%$. It also assumes equilibrium. A film in which dislocations cannot form or move may keep far more strain.

**Tilt.** If the (001) planes of the two crystals are tilted relative to each other by $0.1$ degree, the interface also needs Burgers content normal to its plane. The smallest normal component of a lattice translation is $a/2$. Lines that each supply this component are separated by $a/2$ divided by the tilt in radians, or $162$ nm. This is about twenty times $D$, so such lines are sparse. They also carry an in-plane part: for $\frac a2[101]$ it is $b/2$ along each of the two in-plane row directions. Unless these parts cancel from line to line, they take over some of the misfit and twist. For lines of one sign along a $\langle110\rangle$ direction the two spacings then change by $1.6$ to $1.8\,\%$, more than in the two estimates above.

### Where the equal misfits enter

**Remark.** Let the misfits along $x$ and $y$ be $f_1$ and $f_2$, with a common small twist $\theta$. To leading order the mismatch at the point $(x,y)$ has the components $f_1x-\theta y$ and $\theta x+f_2y$. The walls of the two arrays are the lines where these components are half-integer multiples of $b$. The vectors across them are $(f_1,-\theta)$ and $(\theta,f_2)$, and the spacings are

$$D_1=\frac{b}{\sqrt{f_1^2+\theta^2}},\qquad D_2=\frac{b}{\sqrt{f_2^2+\theta^2}}.$$

The scalar product of the two crossing vectors is $\theta(f_1-f_2)$. The arrays are perpendicular if the misfits are equal or if there is no twist. For a twisted interface with unequal misfits the cells are in general oblique, and the distance between O-points is no longer the distance between lines. In the special case $f_1f_2=-\theta^2$ the two crossing vectors are parallel to leading order, and the lines no longer enclose cells at all. When there is a twist, the equality $D=|x_1|$ in Lemma 3 therefore rests on equal misfits along $x$ and $y$. It does not need a square net. For a rectangular net with periods $b_1$ and $b_2$ and equal misfits, $T$ is still multiplication by one complex number, the arrays stay perpendicular, and the spacings are $b_1/|T|$ and $b_2/|T|$, the lengths of the two O-lattice vectors. The square net only makes the two spacings equal.

### Limits of the small-angle description

The description needs cells that contain many atoms. Since $D/b\simeq1/\sqrt{f^2+\theta^2}$, a spacing of at least ten periods requires $\sqrt{f^2+\theta^2}$ to be at most about $0.1$. At much larger values the O-lattice equation still has solutions, but the walls are only a few atoms apart and the picture of separate dislocations between regions of good fit loses its meaning. Near a large twist at which many sites of the two nets coincide, the suitable reference is that coincidence pattern, and $f$ and $\theta$ must be measured as deviations from it, with Burgers vectors that belong to it.

Even at small $f$ and $\theta$ the lines may depart from the walls of the O-cells. They may follow preferred crystal directions, or react where they cross. The relations $b_e/D\simeq f$ and $b_s/D\simeq\theta$ then no longer describe each array separately. The total Burgers content crossed by a long vector $x$ in the interface is still $Tx$, up to a remainder of order $b$, as long as the crystals away from the interface keep the misfit $f$ and the twist $\theta$.

Numbers in the example were calculated in double precision.
